# Near-dependent basis functions in H$_2$: SCF noise floor and removal cost: a numerical check

```python
"""H2/RHF in a nearly dependent s basis (Hartree atomic units).
Tests: 50-digit integrals vs PySCF; s_min = kappa t^2; noise amplification in F',
orbital energies and SCF gradient (formula vs simulation); collapse threshold;
true double-precision floor; cure by canonical orthogonalization."""
import numpy as np
import mpmath as mp
from scipy.linalg import solve_discrete_lyapunov
from pyscf import gto, scf
from pyscf.scf import hf as pyscf_hf
pyscf_hf.MUTE_CHKFILE = True
mp.mp.dps = 50
R, A1, AL, A3 = 1.4, 5.0, 0.5, 0.15
TAU, GTOL, SIG = 1e-6, 1e-8, 1e-12
rng = np.random.default_rng(1)
tomp = np.vectorize(mp.mpf, otypes=[object])
sym = lambda a: 0.5 * (a + a.T)
rms = lambda a: float(np.sqrt(np.mean(np.square(a))))

def boys(x):
    return mp.mpf(1) if x == 0 else mp.sqrt(mp.pi / x) * mp.erf(mp.sqrt(x)) / 2

def mp_integrals(ex):
    a = [mp.mpf(e) for e in ex] * 2
    zc = [-mp.mpf(R / 2), mp.mpf(R / 2)]
    z = [zc[0]] * len(ex) + [zc[1]] * len(ex)
    n = len(a)
    S, H = np.empty((n, n), object), np.empty((n, n), object)
    G = np.empty((n,) * 4, object)
    pairs = []
    for i in range(n):
        for j in range(i + 1):
            p = a[i] + a[j]; mu = a[i] * a[j] / p; d2 = (z[i] - z[j])**2
            pz = (a[i] * z[i] + a[j] * z[j]) / p
            k = (4 * a[i] * a[j] / mp.pi**2)**mp.mpf(0.75) * mp.exp(-mu * d2)
            S[i, j] = S[j, i] = k * (mp.pi / p)**mp.mpf(1.5)
            v = -sum(2 * mp.pi / p * k * boys(p * (pz - c)**2) for c in zc)
            H[i, j] = H[j, i] = mu * (3 - 2 * mu * d2) * S[i, j] + v
            pairs.append((i, j, p, pz, k))
    pref = 2 * mp.pi**mp.mpf(2.5)
    for m, (i, j, p, pz, k1) in enumerate(pairs):
        for (k, l, q, qz, k2) in pairs[:m + 1]:
            v = pref * k1 * k2 / (p * q * mp.sqrt(p + q)) * boys(p * q / (p + q) * (pz - qz)**2)
            for u, w in ((i, j), (j, i)):
                for x, y in ((k, l), (l, k)):
                    G[u, w, x, y] = G[x, y, u, w] = v
    return S, H, G

def molecule(ex):
    return gto.M(atom=[('H', (0, 0, -R / 2)), ('H', (0, 0, R / 2))], unit='Bohr',
                 basis={'H': [[0, [e, 1.0]] for e in ex]}, verbose=0)

def pyscf_energy(mol):
    mf = scf.RHF(mol); mf.conv_tol = 1e-12
    e = mf.kernel(); assert mf.converged
    return e

def kernel(G):      # W[ij,kl] = (ij|kl) - (ik|jl)/2
    n = G.shape[0]
    return (G - 0.5 * G.transpose(0, 2, 1, 3)).reshape(n * n, n * n)

def noise(n):       # variance 1 off the diagonal, 2 on it
    a = rng.standard_normal((n, n))
    return (a + a.T) / np.sqrt(2)

def build(H, W, c):
    P = 2 * np.outer(c, c)
    F = H + (W @ P.ravel()).reshape(H.shape)
    return P, F, 0.5 * np.sum(P * (H + F)) + 1 / R

def roothaan(fock, y, n):
    gs, es = [], []
    for _ in range(n):
        F, e = fock(y)
        gs.append(np.linalg.norm(F @ y - y * (y @ F @ y))); es.append(e)
        y = np.linalg.eigh(F)[1][:, 0]
    return y, np.array(gs), np.array(es)

def reference(h, g, X, s, simulate):
    """Well-conditioned SCF in the canonical basis; predicted and simulated floor."""
    W = kernel(g)
    def fock(y, sig=0.0):
        _, F, e = build(h, W, y)
        return sym(F + sig * (X.T @ noise(X.shape[0]) @ X)) if sig else sym(F), e
    y, gs, es = roothaan(fock, np.linalg.eigh(h)[1][:, 0], 300)
    assert gs[-1] < 1e-12
    F = fock(y)[0]; eps, Y = np.linalg.eigh(F); C = X @ Y; O = C.T @ C
    mo = g
    for _ in range(4):
        mo = np.tensordot(mo, Y, axes=([0], [0]))
    K = 3 * mo[1:, 0, 1:, 0] - mo[1:, 1:, 0, 0]
    D = eps[1:] - eps[0]; M = -K / D[:, None]
    Gam = O[1:, 1:] * O[0, 0] + np.outer(O[1:, 0], O[1:, 0])
    y2 = Y[:, 0]**2; c2 = np.sum(y2 / s)
    tr = c2 * np.sum(1 / s) + np.sum(y2 / s**2) - 2 * c2**2
    assert abs(np.trace(Gam) / tr - 1) < 1e-8
    rho = np.abs(np.linalg.eigvals(M)).max(); assert rho < 0.9
    Sg = solve_discrete_lyapunov(M, Gam / np.outer(D, D)); Hs = np.diag(D) + K
    amp = np.sqrt(np.trace(Hs @ Sg @ Hs.T) + tr)
    sim = np.nan
    if simulate:    # 4000 samples: standard error about 1.4 %, tolerance 5 sigma
        sim = rms(roothaan(lambda v: fock(v, SIG), y, 4050)[1][50:])
        assert abs(sim / (SIG * amp) - 1) < 0.07
    return dict(E=es[-1], F=F, eps=eps, Y=Y, O=O, c2=c2, tr=tr, amp=amp, sim=sim, rho=rho)

def double_scf(S, H, W, tau):
    """Ordinary double-precision SCF with AO Fock builds."""
    s, U = np.linalg.eigh(S); keep = s >= tau; X = U[:, keep] / np.sqrt(s[keep])
    def fock(y):
        _, F, e = build(H, W, X @ y)
        return sym(X.T @ sym(F) @ X), e
    y, gs, es = roothaan(fock, np.linalg.eigh(sym(X.T @ H @ X))[1][:, 0], 400)
    return X, fock, y, gs, es

# small-eigenvalue prefactors kappa from the Schur complement
parent = [(a, z) for z in (-R / 2, R / 2) for a in (A1, AL, A3)]
der = [(AL, -R / 2), (AL, R / 2)]
def ov(f, g):       # S, d/dln a, d2/dln a dln b
    (a, x), (b, z) = f, g; p = a + b; d = (x - z)**2
    S = (2 * np.sqrt(a * b) / p)**1.5 * np.exp(-a * b * d / p)
    lu = .75 - 1.5 * a / p - d * a * b * b / p**2
    lv = .75 - 1.5 * b / p - d * b * a * a / p**2
    return S, S * lu, S * (lu * lv + 1.5 * a * b / p**2 - 2 * d * (a * b)**2 / p**3)
A = np.array([[ov(f, g)[0] for g in parent] for f in parent])
B = np.array([[ov(d, f)[1] for d in der] for f in parent])
Dm = np.array([[ov(d, e)[2] for e in der] for d in der])
Sch = Dm - B.T @ np.linalg.solve(A, B)
kap_g, kap_u = (Sch[0, 0] + Sch[0, 1]) / 2, (Sch[0, 0] - Sch[0, 1]) / 2
E_parent = pyscf_energy(molecule([A1, AL, A3]))
print(f"inputs: R = {R} bohr, exponents {A1}, {AL}*exp(+-t/2), {A3} bohr^-2")
print(f"tau = {TAU:g}, gradient tol = {GTOL:g} Ha, injected sigma = {SIG:g} Ha, u = {2.0**-53:.3e}")
print(f"D_AA = {Dm[0,0]:.6f}, D_AB = {Dm[0,1]:.6f}, Schur AA = {Sch[0,0]:.6f}, AB = {Sch[0,1]:.6f}")
print(f"kappa_g = {kap_g:.6f}, kappa_u = {kap_u:.6f}, E_parent (6 fn) = {E_parent:.9f} Ha")

sim_floor, nat_floor = {}, {}
for t in (1e-1, 1e-2, 1e-3, 1e-4):
    ex = [A1, float(AL * np.exp(t / 2)), float(AL * np.exp(-t / 2)), A3]
    Sm, Hm, Gm = mp_integrals(ex); mol = molecule(ex)
    S = mol.intor('int1e_ovlp'); H = mol.intor('int1e_kin') + mol.intor('int1e_nuc')
    G = mol.intor('int2e')
    err = max(np.abs(x - y.astype(float)).max() for x, y in ((S, Sm), (H, Hm), (G, Gm)))
    assert err < 1e-12
    gap = float(1 - Sm[1, 2]); assert abs(gap / (3 * t * t / 16) - 1) < t * t
    ev, Q = mp.eigsy(mp.matrix(Sm.tolist()))
    order = sorted(range(8), key=lambda k: ev[k])
    Xm = np.array([[Q[i, k] / mp.sqrt(ev[k]) for k in order] for i in range(8)], object)
    s = np.array([float(ev[k]) for k in order]); X = Xm.astype(float)
    h = Xm.T.dot(Hm).dot(Xm).astype(float); g = Gm
    for _ in range(4):
        g = np.tensordot(g, Xm, axes=([0], [0]))
    g = g.astype(float)
    ku = 0 if X[:4, 0] @ X[4:, 0] < 0 else 1; kg = 1 - ku
    r = reference(h, g, X, s, t > 5e-4); sim_floor[t] = r['sim'] * s[0]
    print(f"--- t = {t:g}: 1-S_pair = {gap:.4e}, max |PySCF - 50 digit| = {err:.1e}")
    print(f"s1..s3 = {s[0]:.5e} {s[1]:.5e} {s[2]:.5e}; s_g/t^2 = {s[kg]/t**2:.6f}, s_u/t^2 = {s[ku]/t**2:.6f}")
    print(f"E_full = {r['E']:.9f} Ha, eps0 = {r['eps'][0]:.6f} Ha, rho(M) = {r['rho']:.4f}")
    print(f"|y_1,0| = {abs(r['Y'][0,0]):.5f}, |y_2,0| = {abs(r['Y'][1,0]):.5f}, |c0|^2 = {r['c2']:.4e}, trS^-1 = {np.sum(1/s):.4e}")
    print(f"sqrt(trGamma)/sigma = {np.sqrt(r['tr']):.4e}, floor/sigma = {r['amp']:.4e}, times s_min = {r['amp']*s[0]:.4f}")
    print(f"injected floor: predicted {SIG*r['amp']:.3e} Ha, simulated {r['sim']:.3e} Ha")
    if t == 1e-1:
        assert abs(r['E'] - pyscf_energy(mol)) < 1e-9
    W = kernel(G)
    Xd, fock, y, gs, es = double_scf(S, H, W, 0.0)
    nat_floor[t] = rms(gs[200:])
    diffs, Wm, Hx = [], tomp(W), tomp(H)   # rounding of the contraction alone
    for _ in range(5):
        P, F, _e = build(H, W, Xd @ y)
        d = sym((tomp(F) - Hx - Wm.dot(tomp(P).ravel()).reshape(8, 8)).astype(float))
        b = d[np.ix_([1, 2, 5, 6], [1, 2, 5, 6])]; diffs += list(b[np.triu_indices(4, 1)])
        y = np.linalg.eigh(fock(y)[0])[1][:, 0]
    sn = rms(diffs)
    print(f"double: max|P| = {np.abs(P).max():.3e}, sigma_nat = {sn:.2e} Ha, sigma_nat/s_min = {sn/s[0]:.2e} Ha")
    print(f"double: floor {nat_floor[t]:.2e} Ha (model {sn*r['amp']:.2e}), rms E-E_full = {rms(es[200:]-r['E']):.2e}, min E = {es[200:].min():.6f} Ha")
    if t == 1e-1:
        assert nat_floor[t] < GTOL
    if t in (1e-2, 1e-3):   # rounding is not Gaussian: order of magnitude only
        assert 0.1 < nat_floor[t] / (sn * r['amp']) < 10
    if t > 5e-3:
        continue
    assert np.median(gs[200:]) > GTOL
    assert abs(s[kg] / (kap_g * t * t) - 1) < 2e3 * t * t
    assert abs(s[ku] / (kap_u * t * t) - 1) < 2e3 * t * t
    # canonical orthogonalization
    Xt, _, _, gt, et = double_scf(S, H, W, TAU)
    assert Xt.shape[1] == 6 and rms(gt[200:]) < 1e-11
    rt = reference(h[2:, 2:], np.ascontiguousarray(g[2:, 2:, 2:, 2:]), X[:, 2:], s[2:], True)
    assert abs(et[-1] - rt['E']) < 1e-10 and rt['E'] > r['E']
    assert abs(et[-1] - E_parent) < 100 * t * t
    print(f"cut: kept 6, converged at build {np.argmax(gt < GTOL)+1}, floor {rms(gt[200:]):.1e} Ha, E = {et[-1]:.9f} Ha")
    print(f"cut: E-E_parent = {et[-1]-E_parent:.2e} Ha, E-E_full = {et[-1]-r['E']:.6f} Ha")
    print(f"cut: floor/sigma = {rt['amp']:.3f}, predicted {SIG*rt['amp']:.3e}, simulated {rt['sim']:.3e} Ha")
    if t != 1e-3:
        continue
    # norm bound, its sharpness, and rms formulas by Monte Carlo (4000 samples, 5 sigma)
    sg = 1e-6 * s[0]; pm = int(np.argmax(np.diag(r['O']))); f00, de, worst = [], [], 0
    for _ in range(4000):
        E = sg * noise(8); dF = sym(X.T @ E @ X)
        worst = max(worst, np.abs(np.linalg.eigvalsh(dF)).max() * s[0] / np.abs(np.linalg.eigvalsh(E)).max())
        f00.append(dF[0, 0]); de.append(np.linalg.eigvalsh(r['F'] + dF) - r['eps'])
    de = np.array(de); r2 = np.sqrt(2) * sg
    ratios = [rms(f00) * s[0] / r2, rms(de[:, 0]) / (r2 * r['c2']), rms(de[:, pm]) / (r2 * r['O'][pm, pm])]
    assert worst <= 1 + 1e-9 and all(abs(x - 1) < 0.06 for x in ratios)
    u0 = X[:, 0] * np.sqrt(s[0])
    assert abs(np.linalg.norm(X.T @ np.outer(u0, u0) @ X, 2) * s[0] - 1) < 1e-9
    print(f"MC: max |dF'| s_min/|E| = {worst:.3f}; rms/formula F'_11, eps0, eps{pm}: {ratios[0]:.3f} {ratios[1]:.3f} {ratios[2]:.3f}")
    print(f"largest |c_p|^2 = {r['O'][pm,pm]:.4e} (p = {pm}, eps = {r['eps'][pm]:.5f} Ha), 1/s_min = {1/s[0]:.4e}")
    ssum = np.sum(r['Y'][ku, 1:]**2 / (r['eps'][1:] - r['eps'][0])); crit = s[ku] / ssum
    uu = X[:, ku] * np.sqrt(s[ku]); w = X.T @ uu
    low = [np.linalg.eigvalsh(r['F'] - f * crit * np.outer(w, w))[0] - r['eps'][0] for f in (0.999, 1.001)]
    assert abs(low[0]) < 1e-9 and low[1] < -1e-5
    print(f"collapse: sum = {ssum:.5f} 1/Ha, eps_crit = {crit:.4e} Ha, shift at 1.001 crit = {low[1]:.3e} Ha")

ratio = sim_floor[1e-3] / sim_floor[1e-2]
slope = np.log10(nat_floor[1e-3] / nat_floor[1e-2])
assert abs(ratio - 1) < 0.2 and 3.3 < slope < 4.7
print(f"injected floor*s_min, t=1e-3 over t=1e-2: {ratio:.3f}; natural floor exponent in 1/t: {slope:.2f}")
print("ALL CHECKS PASSED")
```

It prints:

```
inputs: R = 1.4 bohr, exponents 5.0, 0.5*exp(+-t/2), 0.15 bohr^-2
tau = 1e-06, gradient tol = 1e-08 Ha, injected sigma = 1e-12 Ha, u = 1.110e-16
D_AA = 0.375000, D_AB = 0.116414, Schur AA = 0.090641, AB = 0.027642
kappa_g = 0.059141, kappa_u = 0.031500, E_parent (6 fn) = -1.107715412 Ha
--- t = 0.1: 1-S_pair = 1.8725e-03, max |PySCF - 50 digit| = 2.4e-14
s1..s3 = 3.10823e-04 5.87567e-04 6.26971e-02; s_g/t^2 = 0.058757, s_u/t^2 = 0.031082
E_full = -1.119527885 Ha, eps0 = -0.593748 Ha, rho(M) = 0.2863
|y_1,0| = 0.00000, |y_2,0| = 0.05134, |c0|^2 = 4.6958e+00, trS^-1 = 4.9419e+03
sqrt(trGamma)/sigma = 1.7549e+02, floor/sigma = 2.3431e+02, times s_min = 0.0728
injected floor: predicted 2.343e-10 Ha, simulated 2.333e-10 Ha
double: max|P| = 2.875e+00, sigma_nat = 1.83e-16 Ha, sigma_nat/s_min = 5.90e-13 Ha
double: floor 5.31e-14 Ha (model 4.30e-14), rms E-E_full = 7.32e-14, min E = -1.119528 Ha
--- t = 0.01: 1-S_pair = 1.8750e-05, max |PySCF - 50 digit| = 2.5e-14
s1..s3 = 3.14955e-06 5.91374e-06 6.23012e-02; s_g/t^2 = 0.059137, s_u/t^2 = 0.031495
E_full = -1.119456995 Ha, eps0 = -0.593751 Ha, rho(M) = 0.2862
|y_1,0| = 0.00000, |y_2,0| = 0.05147, |c0|^2 = 4.4812e+02, trS^-1 = 4.8663e+05
sqrt(trGamma)/sigma = 1.7129e+04, floor/sigma = 2.2874e+04, times s_min = 0.0720
injected floor: predicted 2.287e-08 Ha, simulated 2.266e-08 Ha
double: max|P| = 2.301e+02, sigma_nat = 6.59e-15 Ha, sigma_nat/s_min = 2.09e-09 Ha
double: floor 2.63e-10 Ha (model 1.51e-10), rms E-E_full = 4.72e-11, min E = -1.119457 Ha
--- t = 0.001: 1-S_pair = 1.8750e-07, max |PySCF - 50 digit| = 2.4e-14
s1..s3 = 3.14996e-08 5.91413e-08 6.22973e-02; s_g/t^2 = 0.059141, s_u/t^2 = 0.031500
E_full = -1.119456283 Ha, eps0 = -0.593751 Ha, rho(M) = 0.2862
|y_1,0| = 0.00000, |y_2,0| = 0.05147, |c0|^2 = 4.4791e+04, trS^-1 = 4.8655e+07
sqrt(trGamma)/sigma = 1.7125e+06, floor/sigma = 2.2868e+06, times s_min = 0.0720
injected floor: predicted 2.287e-06 Ha, simulated 2.279e-06 Ha
double: max|P| = 2.246e+04, sigma_nat = 6.58e-13 Ha, sigma_nat/s_min = 2.09e-05 Ha
double: floor 2.44e-06 Ha (model 1.51e-06), rms E-E_full = 7.51e-07, min E = -1.119457 Ha
cut: kept 6, converged at build 12, floor 5.3e-16 Ha, E = -1.107715428 Ha
cut: E-E_parent = -1.57e-08 Ha, E-E_full = 0.011741 Ha
cut: floor/sigma = 2.785, predicted 2.785e-12, simulated 2.815e-12 Ha
MC: max |dF'| s_min/|E| = 0.888; rms/formula F'_11, eps0, eps5: 0.997 0.996 0.997
largest |c_p|^2 = 2.0150e+07 (p = 5, eps = 2.13082 Ha), 1/s_min = 3.1746e+07
collapse: sum = 0.32848 1/Ha, eps_crit = 9.5894e-08 Ha, shift at 1.001 crit = -2.331e-03 Ha
--- t = 0.0001: 1-S_pair = 1.8750e-09, max |PySCF - 50 digit| = 2.4e-14
s1..s3 = 3.14997e-10 5.91413e-10 6.22972e-02; s_g/t^2 = 0.059141, s_u/t^2 = 0.031500
E_full = -1.119456276 Ha, eps0 = -0.593751 Ha, rho(M) = 0.2862
|y_1,0| = 0.00000, |y_2,0| = 0.05147, |c0|^2 = 4.4791e+06, trS^-1 = 4.8655e+09
sqrt(trGamma)/sigma = 1.7125e+08, floor/sigma = 2.2868e+08, times s_min = 0.0720
injected floor: predicted 2.287e-04 Ha, simulated nan Ha
double: max|P| = 9.440e+08, sigma_nat = 3.28e-08 Ha, sigma_nat/s_min = 1.04e+02 Ha
double: floor 5.08e+02 Ha (model 7.50e+00), rms E-E_full = 1.28e+03, min E = -1607.286061 Ha
cut: kept 6, converged at build 12, floor 3.6e-16 Ha, E = -1.107715412 Ha
cut: E-E_parent = -1.57e-10 Ha, E-E_full = 0.011741 Ha
cut: floor/sigma = 2.785, predicted 2.785e-12, simulated 2.743e-12 Ha
injected floor*s_min, t=1e-3 over t=1e-2: 1.006; natural floor exponent in 1/t: 3.97
ALL CHECKS PASSED
```
